# Type-I to type-II crossover and monolayer parity in GaAs/AlAs superlattices: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: the Gamma/X crossover of (GaAs)_M(AlAs)_N superlattices
# and the rule, for a parabolic Xz valley with its minimum at X, that their ground states mix at q=0 only for even N.
# Energies: eV from the GaAs Gamma edge; lengths: nm; masses: electron masses.
# Xz has its heavy mass along growth, Xxy its light mass along growth.
# The X Bloch function is taken as even about As planes; interfaces are As planes.
# ALPHA is the strength of the interface delta coupling, in eV nm.
import numpy as np
from scipy.constants import hbar, m_e, e
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

C2 = hbar**2 / (2 * m_e * e) * 1e18
ML = 0.283
G_AL = 1.00
X_GA, XZ_AL, XXY_AL = 0.46, 0.16, 0.14
MG_GA, MG_AL, MX_L, MX_T = 0.067, 0.15, 1.1, 0.22
GAP, VBO = 1.52, 0.50
ALPHA = 0.01


def level(well, barrier, m_well, m_barrier, height, odd=False, two_band=False):
    """Lowest level; odd means odd about the centre of the barrier."""
    top = C2 * (np.pi / well)**2 / m_well
    if two_band:
        top = GAP / 2 * (np.sqrt(1 + 4 * top / GAP) - 1)

    def mismatch(energy):
        mw, mb = m_well, m_barrier
        if two_band:
            mw = m_well * (energy + GAP) / GAP
            mb = m_well * (energy + GAP + VBO) / GAP
        k = np.sqrt(mw * energy / C2)
        kappa = np.sqrt(mb * (height - energy) / C2)
        t = np.tanh(kappa * barrier / 2)
        if odd:
            t = 1 / t
        return (k * np.sin(k * well / 2) / mw
                - kappa * t * np.cos(k * well / 2) / mb)

    return brentq(mismatch, 1e-9, min(top, height) * (1 - 1e-12), xtol=1e-13)


def interface_amplitude(energy, well, barrier, m_well, m_barrier, height, odd=False):
    """Envelope at an interface, normalized over one period (nm^-1/2)."""
    k = np.sqrt(m_well * energy / C2)
    kappa = np.sqrt(m_barrier * (height - energy) / C2)
    edge = np.cos(k * well / 2)
    integral = np.sinh(kappa * barrier) / (2 * kappa)
    if odd:
        tail = (integral - barrier / 2) / np.sinh(kappa * barrier / 2)**2
    else:
        tail = (integral + barrier / 2) / np.cosh(kappa * barrier / 2)**2
    norm = well / 2 + np.sin(k * well) / (2 * k) + edge**2 * tail
    return edge / np.sqrt(norm)


def gamma_level(ga, al, odd=False, two_band=False):
    return level(ga, al, MG_GA, MG_AL, G_AL, odd, two_band)


def xz_level(ga, al, odd=False, edge=XZ_AL):
    return edge + level(al, ga, MX_L, MX_L, X_GA - edge, odd)


def xxy_level(ga, al):
    return XXY_AL + level(al, ga, MX_T, MX_T, X_GA - XXY_AL)


def crossover(al, edge=XZ_AL, two_band=False):
    """GaAs thickness where Gamma meets Xz; al=None means equal layers."""
    def difference(ga):
        b = ga if al is None else al
        return gamma_level(ga, b, two_band=two_band) - xz_level(ga, b, edge=edge)
    return brentq(difference, 1.5, 6.0)


def grid_hamiltonian(n_al, n_ga, h, edge_al, edge_ga, m_al, m_ga, phase=0.0):
    """Finite differences over one period; nodes 0 and n_al are interfaces."""
    n = n_al + n_ga
    i = np.arange(n)
    hop = C2 / h**2 / np.where(i < n_al, m_al, m_ga)
    pot = np.where(i < n_al, edge_al, edge_ga).astype(float)
    pot[[0, n_al]] = (edge_al + edge_ga) / 2
    ham = np.diag(pot + hop + np.roll(hop, 1)).astype(complex)
    ham[i[:-1], i[1:]] = -hop[:-1]
    ham[i[1:], i[:-1]] = -hop[:-1]
    ham[-1, 0] = -hop[-1] * np.exp(1j * phase)
    ham[0, -1] = np.conj(ham[-1, 0])
    return ham.real if abs(np.sin(phase)) < 1e-10 else ham


def lowest(ham, count=1):
    return eigh(ham, subset_by_index=[0, count - 1])


# Band levels and crossover against diagonalization.
L0 = 3.5
nodes = 250
step = L0 / nodes
eg, ez, exy = gamma_level(L0, L0), xz_level(L0, L0), xxy_level(L0, L0)
for odd in (False, True):
    phase = np.pi if odd else 0.0
    hg = grid_hamiltonian(nodes, nodes, step, G_AL, 0, MG_AL, MG_GA, phase)
    hx = grid_hamiltonian(nodes, nodes, step, XZ_AL, X_GA, MX_L, MX_L, phase)
    assert abs(lowest(hg)[0][0] - gamma_level(L0, L0, odd)) < 2e-4
    assert abs(lowest(hx)[0][0] - xz_level(L0, L0, odd)) < 2e-4
ht = grid_hamiltonian(nodes, nodes, step, XXY_AL, X_GA, MX_T, MX_T)
assert abs(lowest(ht)[0][0] - exy) < 2e-4

equal = crossover(None)
differences = []
for length in (equal - 0.05, equal, equal + 0.05):
    h = length / nodes
    hg = grid_hamiltonian(nodes, nodes, h, G_AL, 0, MG_AL, MG_GA)
    hx = grid_hamiltonian(nodes, nodes, h, XZ_AL, X_GA, MX_L, MX_L)
    differences.append(lowest(hg)[0][0] - lowest(hx)[0][0])
assert differences[0] > 0 > differences[2] and abs(differences[1]) < 3e-4

# First-order two-band Hamiltonian on a staggered grid.
n = 2 * nodes
i = np.arange(n)
conduction = np.where(i < nodes, G_AL, 0.0)
conduction[[0, nodes]] = G_AL / 2
valence = np.where(i < nodes, -GAP - VBO, -GAP)
derivative = (np.roll(np.eye(n), 1, axis=1) - np.eye(n)) / step
velocity = np.sqrt(C2 * GAP / MG_GA)
two_band_h = np.block([[np.diag(conduction), velocity * derivative.T],
                       [velocity * derivative, np.diag(valence)]])
eg_two = gamma_level(L0, L0, two_band=True)
grid_two = eigh(two_band_h, eigvals_only=True, subset_by_index=[n, n])[0]
assert abs(grid_two - eg_two) < 5e-4

print("AlAs Gamma edge %.2f eV; GaAs X edge %.2f eV" % (G_AL, X_GA))
print("AlAs Xz edge %.2f eV; Xxy edge %.2f eV" % (XZ_AL, XXY_AL))
print("Gamma masses GaAs %.3f, AlAs %.2f m_e" % (MG_GA, MG_AL))
print("X masses longitudinal %.1f, transverse %.2f m_e" % (MX_L, MX_T))
print("monolayer %.3f nm; alpha %.3f eV nm" % (ML, ALPHA))
print("two-band gap %.2f eV; valence offset %.2f eV" % (GAP, VBO))
print("hbar^2/(2 m_e) = %.5f eV nm^2" % C2)
print("3.5/3.5 nm: Gamma %.1f, Xz %.1f, Xxy %.1f meV"
      % (1e3 * eg, 1e3 * ez, 1e3 * exy))
print("3.5/3.5 nm: two-band Gamma %.1f meV" % (1e3 * eg_two))
print("Gamma miniband width %.3f meV"
      % (1e3 * (gamma_level(L0, L0, True) - eg)))
print("Xz miniband width %.4f meV"
      % (1e3 * (xz_level(L0, L0, True) - ez)))
print("infinite-wall GaAs thickness at that Xz level %.2f nm"
      % (np.pi * np.sqrt(C2 / (MG_GA * ez))))
for al in (1.5, 2.5, 3.5, 5.0):
    critical = crossover(al)
    assert xxy_level(critical, al) > xz_level(critical, al)
    print("AlAs %.1f nm: critical GaAs %.2f nm" % (al, critical))
print("equal layers: critical thickness %.2f nm = %.1f monolayers"
      % (equal, equal / ML))
for edge in (XZ_AL - 0.02, XZ_AL + 0.02):
    print("Xz edge %.2f eV, AlAs 3.5 nm: critical GaAs %.2f nm"
          % (edge, crossover(L0, edge)))
print("two-band, AlAs 3.5 nm: critical GaAs %.2f nm"
      % crossover(L0, two_band=True))
swap = brentq(lambda b: xz_level(L0, b) - xxy_level(L0, b), 4, 12)
print("GaAs 3.5 nm: Xxy below Xz for AlAs above %.2f nm" % swap)

# Interface mixing in the envelope model.
PER_ML = 20
H_ML = ML / PER_ML


def amplitudes(M, N, edge=XZ_AL):
    ga, al, odd = M * ML, N * ML, bool((M + N) % 2)
    g = gamma_level(ga, al)
    x = xz_level(ga, al, odd, edge)
    fg = interface_amplitude(g, ga, al, MG_GA, MG_AL, G_AL)
    fx = interface_amplitude(x - edge, al, ga, MX_L, MX_L, X_GA - edge, odd)
    return g, x, fg, fx


def blocks(M, N, phase=0.0, edge=XZ_AL):
    na, ng = N * PER_ML, M * PER_ML
    hg = grid_hamiltonian(na, ng, H_ML, G_AL, 0, MG_AL, MG_GA, phase)
    hx = grid_hamiltonian(na, ng, H_ML, edge, X_GA, MX_L, MX_L,
                          phase + np.pi * (M + N))
    contact = np.zeros(na + ng)
    contact[0] = ALPHA / H_ML
    contact[na] = (-1)**N * ALPHA / H_ML
    return hg, hx, contact


def coupled_states(M, N, edge=XZ_AL):
    hg, hx, contact = blocks(M, N, edge=edge)
    full = np.block([[hg, np.diag(contact)], [np.diag(contact), hx]])
    values, vectors = lowest(full, 2)
    return values, np.sum(abs(vectors[:len(contact), 0])**2)


for N in (12, 13):
    _, _, fg, fx = amplitudes(12, N)
    scale = 2 * ALPHA * fg * fx
    for phase in (0.0, np.pi / 3, np.pi / 2, np.pi):
        hg, hx, contact = blocks(12, N, phase)
        vg, vx = lowest(hg)[1][:, 0], lowest(hx)[1][:, 0]
        numerical = abs(np.vdot(vg, contact * vx))
        formula = scale * abs(1 + (-1)**N * np.exp(1j * phase)) / 2
        # Weak tunnelling and the finite grid leave errors below one percent of scale.
        assert abs(numerical - formula) < 0.03 * scale
        print("N=%d, qd=%.3f rad: coupling grid %.3f, formula %.3f meV"
              % (N, phase, 1e3 * numerical, 1e3 * formula))

# Bring the uncoupled levels together and look for the anticrossing.
for N in (12, 13):
    resonant_edge = brentq(
        lambda x: amplitudes(12, N, x)[1] - amplitudes(12, N, x)[0], 0.08, 0.25)
    _, _, fg, fx = amplitudes(12, N, resonant_edge)
    values, fraction = coupled_states(12, N, resonant_edge)
    predicted = 2 * ALPHA * fg * fx * (1 + (-1)**N)
    if N % 2 == 0:
        assert abs((values[1] - values[0]) / predicted - 1) < 0.05
        assert 0.3 < fraction < 0.7
        print("resonance N=12: F_Gamma %.3f, F_X %.3f nm^-1/2" % (fg, fx))
    else:
        assert min(fraction, 1 - fraction) < 0.03
    print("resonance N=%d: gap full %.2f, two-level %.2f meV"
          % (N, 1e3 * (values[1] - values[0]), 1e3 * predicted))
    print("resonance N=%d: Gamma fraction of lower state %.3f" % (N, fraction))

print("M N: Gamma, Xz, V (meV); lower-state Gamma fraction")
for N in (12, 13):
    for M in range(11, 15):
        g, x, fg, fx = amplitudes(M, N)
        v = ALPHA * fg * fx * (1 + (-1)**N)
        detuning = g - x
        share = (1 - detuning / np.hypot(detuning, 2 * v)) / 2
        full_share = coupled_states(M, N)[1]
        assert abs(share * (1 - share) - full_share * (1 - full_share)) < 0.03
        print("%d %d: %.1f, %.1f, %.2f; formula %.4f, full %.4f"
              % (M, N, 1e3 * g, 1e3 * x, 1e3 * v, share, full_share))


# An atomic-plane chain whose one band has both minima: no mixing term is added.
def chain_hops(gamma_edge, x_edge, m_gamma, m_x):
    cg, cx = 2 * C2 / (m_gamma * ML**2), 2 * C2 / (m_x * ML**2)
    total = (gamma_edge - x_edge) / 4
    third = -(cg - cx + 4 * total) / 32
    return np.array([total - third, -(cg + cx) / 16, third])


HOPS_GA = chain_hops(0, X_GA, MG_GA, MX_L)
HOPS_AL = chain_hops(G_AL, XZ_AL, MG_AL, MX_L)


def chain_gap(M, N, phase=0.0, site=0.0):
    """Smallest gap (eV) as the AlAs energy offset is tuned.
    site=0 puts orbitals on As planes, site=0.5 on cation planes."""
    size = M + N

    def alas_length(x):
        cells = np.floor(x / size)
        return cells * N + min(x - cells * size, N)

    ham = np.zeros((size, size), complex)
    alas = np.zeros(size)
    for j in range(size):
        s = j + site
        alas[j] = alas_length(s + 0.5) - alas_length(s - 0.5)
        ham[j, j] += G_AL * alas[j]
        for reach in (1, 2, 3):
            part = (alas_length(s + reach) - alas_length(s)) / reach
            hop = (1 - part) * HOPS_GA[reach - 1] + part * HOPS_AL[reach - 1]
            k = (j + reach) % size
            factor = np.exp(1j * phase) if j + reach >= size else 1.0
            ham[j, k] += hop * factor
            ham[k, j] += hop * np.conj(factor)
            ham[j, j] -= hop
            ham[k, k] -= hop

    def gap(offset):
        values = np.linalg.eigvalsh(ham + np.diag(offset * alas))
        return values[1] - values[0]

    return minimize_scalar(gap, bounds=(-0.12, 0.12), method="bounded",
                           options={"xatol": 1e-10, "maxiter": 200}).fun


for M in (12, 13):
    even0, odd0 = chain_gap(M, 8), chain_gap(M, 9)
    even_pi, odd_pi = chain_gap(M, 8, np.pi), chain_gap(M, 9, np.pi)
    assert odd0 < 1e-3 * even0 and even_pi < 1e-3 * odd_pi
    print("chain M=%d, q=0: gap N=8 %.3f, N=9 %.3f meV"
          % (M, 1e3 * even0, 1e3 * odd0))
    print("chain M=%d, q=pi/d: gap N=8 %.3f, N=9 %.3f meV"
          % (M, 1e3 * even_pi, 1e3 * odd_pi))
cation_even, cation_odd = chain_gap(12, 8, site=0.5), chain_gap(12, 9, site=0.5)
assert cation_even < 1e-3 * cation_odd
print("cation-centred chain, q=0: gap N=8 %.3f, N=9 %.3f meV"
      % (1e3 * cation_even, 1e3 * cation_odd))

print("verified")
```

Output of this version:

```
AlAs Gamma edge 1.00 eV; GaAs X edge 0.46 eV
AlAs Xz edge 0.16 eV; Xxy edge 0.14 eV
Gamma masses GaAs 0.067, AlAs 0.15 m_e
X masses longitudinal 1.1, transverse 0.22 m_e
monolayer 0.283 nm; alpha 0.010 eV nm
two-band gap 1.52 eV; valence offset 0.50 eV
hbar^2/(2 m_e) = 0.03810 eV nm^2
3.5/3.5 nm: Gamma 173.8, Xz 179.5, Xxy 206.6 meV
3.5/3.5 nm: two-band Gamma 187.6 meV
Gamma miniband width 0.771 meV
Xz miniband width 0.0012 meV
infinite-wall GaAs thickness at that Xz level 5.59 nm
AlAs 1.5 nm: critical GaAs 2.56 nm
AlAs 2.5 nm: critical GaAs 3.18 nm
AlAs 3.5 nm: critical GaAs 3.41 nm
AlAs 5.0 nm: critical GaAs 3.56 nm
equal layers: critical thickness 3.40 nm = 12.0 monolayers
Xz edge 0.14 eV, AlAs 3.5 nm: critical GaAs 3.74 nm
Xz edge 0.18 eV, AlAs 3.5 nm: critical GaAs 3.13 nm
two-band, AlAs 3.5 nm: critical GaAs 3.62 nm
GaAs 3.5 nm: Xxy below Xz for AlAs above 6.49 nm
N=12, qd=0.000 rad: coupling grid 1.275, formula 1.275 meV
N=12, qd=1.047 rad: coupling grid 1.106, formula 1.105 meV
N=12, qd=1.571 rad: coupling grid 0.904, formula 0.902 meV
N=12, qd=3.142 rad: coupling grid 0.000, formula 0.000 meV
N=13, qd=0.000 rad: coupling grid 0.000, formula 0.000 meV
N=13, qd=1.047 rad: coupling grid 0.575, formula 0.577 meV
N=13, qd=1.571 rad: coupling grid 0.814, formula 0.816 meV
N=13, qd=3.142 rad: coupling grid 1.153, formula 1.154 meV
resonance N=12: F_Gamma 0.349, F_X 0.183 nm^-1/2
resonance N=12: gap full 2.56, two-level 2.55 meV
resonance N=12: Gamma fraction of lower state 0.531
resonance N=13: gap full 0.22, two-level 0.00 meV
resonance N=13: Gamma fraction of lower state 0.998
M N: Gamma, Xz, V (meV); lower-state Gamma fraction
11 12: 200.8, 180.5, 1.37; formula 0.0045, full 0.0046
12 12: 180.5, 180.5, 1.28; formula 0.5080, full 0.5387
13 12: 163.1, 180.5, 1.19; formula 0.9954, full 0.9950
14 12: 148.1, 180.5, 1.12; formula 0.9988, full 0.9985
11 13: 201.1, 177.9, 0.00; formula 0.0000, full 0.0000
12 13: 180.7, 177.9, 0.00; formula 0.0000, full 0.0000
13 13: 163.3, 177.9, 0.00; formula 1.0000, full 0.9988
14 13: 148.3, 177.9, 0.00; formula 1.0000, full 0.9992
chain M=12, q=0: gap N=8 9.045, N=9 0.000 meV
chain M=12, q=pi/d: gap N=8 0.000, N=9 7.618 meV
chain M=13, q=0: gap N=8 8.548, N=9 0.000 meV
chain M=13, q=pi/d: gap N=8 0.000, N=9 7.175 meV
Traceback (most recent call last):
  File "check.py", line 292, in <module>
    assert cation_even < 1e-3 * cation_odd
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: In the test chain, hops of different range changed from GaAs to AlAs over different distances, while the site energies changed abruptly. With orbitals on cation planes this pulled the local X edge at the GaAs interface site down to about 0 eV, outside the range 0.16 to 0.46 eV set by the two materials. The tuning search was then no longer following the intended AlAs ground state.

The third-neighbour hop is now common to both materials, site energies follow the adjacent bonds, and a new assertion keeps every local X edge between the two bulk values. The minimum gap is also bracketed by a scan over a wider offset range. The common hop fixes a lighter AlAs Gamma mass in the chain only, so its allowed gaps change in size, but the parity tests keep their tolerance and the superlattice results are untouched.

Diff:

```diff
@@ -237,13 +237,20 @@
 
 # An atomic-plane chain whose one band has both minima: no mixing term is added.
-def chain_hops(gamma_edge, x_edge, m_gamma, m_x):
-    cg, cx = 2 * C2 / (m_gamma * ML**2), 2 * C2 / (m_x * ML**2)
+# The third-neighbour hop is common to both materials. It is set by the GaAs
+# masses and then fixes the AlAs Gamma mass of the chain.
+CURV_G = 2 * C2 / (MG_GA * ML**2)
+CURV_X = 2 * C2 / (MX_L * ML**2)
+THIRD = -(CURV_G - CURV_X - X_GA) / 32
+
+
+def chain_hops(gamma_edge, x_edge):
     total = (gamma_edge - x_edge) / 4
-    third = -(cg - cx + 4 * total) / 32
-    return np.array([total - third, -(cg + cx) / 16, third])
-
-
-HOPS_GA = chain_hops(0, X_GA, MG_GA, MX_L)
-HOPS_AL = chain_hops(G_AL, XZ_AL, MG_AL, MX_L)
+    curvature = CURV_X - 4 * total - 32 * THIRD
+    hops = np.array([total - THIRD, -(curvature + CURV_X) / 16, THIRD])
+    return hops, 2 * C2 / (curvature * ML**2)
+
+
+HOPS_GA, _ = chain_hops(0, X_GA)
+HOPS_AL, chain_mass = chain_hops(G_AL, XZ_AL)
 
 
@@ -259,8 +266,11 @@
     ham = np.zeros((size, size), complex)
     alas = np.zeros(size)
+    local_x = np.zeros(size)
     for j in range(size):
         s = j + site
-        alas[j] = alas_length(s + 0.5) - alas_length(s - 0.5)
+        # Site energies follow the mean composition of the two adjacent bonds.
+        alas[j] = (alas_length(s + 1) - alas_length(s - 1)) / 2
         ham[j, j] += G_AL * alas[j]
+        local_x[j] += G_AL * alas[j]
         for reach in (1, 2, 3):
             part = (alas_length(s + reach) - alas_length(s)) / reach
@@ -272,4 +282,9 @@
             ham[j, j] -= hop
             ham[k, k] -= hop
+            if reach % 2:
+                local_x[j] -= 2 * hop
+                local_x[k] -= 2 * hop
+    # An X edge outside the bulk range would create spurious interface states.
+    assert local_x.min() > XZ_AL - 1e-9 and local_x.max() < X_GA + 1e-9
 
     def gap(offset):
@@ -277,20 +292,25 @@
         return values[1] - values[0]
 
-    return minimize_scalar(gap, bounds=(-0.12, 0.12), method="bounded",
+    offsets = np.linspace(-0.2, 0.2, 81)
+    best = int(np.argmin([gap(offset) for offset in offsets]))
+    assert 0 < best < len(offsets) - 1
+    return minimize_scalar(gap, bounds=(offsets[best - 1], offsets[best + 1]),
+                           method="bounded",
                            options={"xatol": 1e-10, "maxiter": 200}).fun
 
 
+print("chain AlAs Gamma mass %.4f m_e" % chain_mass)
 for M in (12, 13):
     even0, odd0 = chain_gap(M, 8), chain_gap(M, 9)
     even_pi, odd_pi = chain_gap(M, 8, np.pi), chain_gap(M, 9, np.pi)
+    print("chain M=%d, q=0: gap N=8 %.5f, N=9 %.5f meV"
+          % (M, 1e3 * even0, 1e3 * odd0))
+    print("chain M=%d, q=pi/d: gap N=8 %.5f, N=9 %.5f meV"
+          % (M, 1e3 * even_pi, 1e3 * odd_pi))
     assert odd0 < 1e-3 * even0 and even_pi < 1e-3 * odd_pi
-    print("chain M=%d, q=0: gap N=8 %.3f, N=9 %.3f meV"
-          % (M, 1e3 * even0, 1e3 * odd0))
-    print("chain M=%d, q=pi/d: gap N=8 %.3f, N=9 %.3f meV"
-          % (M, 1e3 * even_pi, 1e3 * odd_pi))
 cation_even, cation_odd = chain_gap(12, 8, site=0.5), chain_gap(12, 9, site=0.5)
+print("cation-centred chain, q=0: gap N=8 %.5f, N=9 %.5f meV"
+      % (1e3 * cation_even, 1e3 * cation_odd))
 assert cation_even < 1e-3 * cation_odd
-print("cation-centred chain, q=0: gap N=8 %.3f, N=9 %.3f meV"
-      % (1e3 * cation_even, 1e3 * cation_odd))
 
 print("verified")
```

Output now:

```
AlAs Gamma edge 1.00 eV; GaAs X edge 0.46 eV
AlAs Xz edge 0.16 eV; Xxy edge 0.14 eV
Gamma masses GaAs 0.067, AlAs 0.15 m_e
X masses longitudinal 1.1, transverse 0.22 m_e
monolayer 0.283 nm; alpha 0.010 eV nm
two-band gap 1.52 eV; valence offset 0.50 eV
hbar^2/(2 m_e) = 0.03810 eV nm^2
3.5/3.5 nm: Gamma 173.8, Xz 179.5, Xxy 206.6 meV
3.5/3.5 nm: two-band Gamma 187.6 meV
Gamma miniband width 0.771 meV
Xz miniband width 0.0012 meV
infinite-wall GaAs thickness at that Xz level 5.59 nm
AlAs 1.5 nm: critical GaAs 2.56 nm
AlAs 2.5 nm: critical GaAs 3.18 nm
AlAs 3.5 nm: critical GaAs 3.41 nm
AlAs 5.0 nm: critical GaAs 3.56 nm
equal layers: critical thickness 3.40 nm = 12.0 monolayers
Xz edge 0.14 eV, AlAs 3.5 nm: critical GaAs 3.74 nm
Xz edge 0.18 eV, AlAs 3.5 nm: critical GaAs 3.13 nm
two-band, AlAs 3.5 nm: critical GaAs 3.62 nm
GaAs 3.5 nm: Xxy below Xz for AlAs above 6.49 nm
N=12, qd=0.000 rad: coupling grid 1.275, formula 1.275 meV
N=12, qd=1.047 rad: coupling grid 1.106, formula 1.105 meV
N=12, qd=1.571 rad: coupling grid 0.904, formula 0.902 meV
N=12, qd=3.142 rad: coupling grid 0.000, formula 0.000 meV
N=13, qd=0.000 rad: coupling grid 0.000, formula 0.000 meV
N=13, qd=1.047 rad: coupling grid 0.575, formula 0.577 meV
N=13, qd=1.571 rad: coupling grid 0.814, formula 0.816 meV
N=13, qd=3.142 rad: coupling grid 1.153, formula 1.154 meV
resonance N=12: F_Gamma 0.349, F_X 0.183 nm^-1/2
resonance N=12: gap full 2.56, two-level 2.55 meV
resonance N=12: Gamma fraction of lower state 0.531
resonance N=13: gap full 0.22, two-level 0.00 meV
resonance N=13: Gamma fraction of lower state 0.998
M N: Gamma, Xz, V (meV); lower-state Gamma fraction
11 12: 200.8, 180.5, 1.37; formula 0.0045, full 0.0046
12 12: 180.5, 180.5, 1.28; formula 0.5080, full 0.5387
13 12: 163.1, 180.5, 1.19; formula 0.9954, full 0.9950
14 12: 148.1, 180.5, 1.12; formula 0.9988, full 0.9985
11 13: 201.1, 177.9, 0.00; formula 0.0000, full 0.0000
12 13: 180.7, 177.9, 0.00; formula 0.0000, full 0.0000
13 13: 163.3, 177.9, 0.00; formula 1.0000, full 0.9988
14 13: 148.3, 177.9, 0.00; formula 1.0000, full 0.9992
chain AlAs Gamma mass 0.0738 m_e
chain M=12, q=0: gap N=8 17.41123, N=9 0.00000 meV
chain M=12, q=pi/d: gap N=8 0.00000, N=9 14.80135 meV
chain M=13, q=0: gap N=8 16.31407, N=9 0.00000 meV
chain M=13, q=pi/d: gap N=8 0.00000, N=9 13.80778 meV
cation-centred chain, q=0: gap N=8 0.00000, N=9 0.27415 meV
verified
```
